# Why the Energy-Volume Crossing Does Not Locate a Pressure-Driven Transition: test program

```python
"""
Result under test: for two strictly convex energy-volume curves E_a(V), E_b(V),
the pressure-driven transition is given by their common tangent (slope -p_t),
touching at V_a > V_b. The curves cross once between the contacts, at V_x, and
the pressures of the two phases at V_x bracket p_t.
Symbols: E energy, V volume (both per HfO2 formula unit), p pressure,
H = E + pV enthalpy, B0 bulk modulus at p = 0, Bp its pressure derivative.
Units: eV, angstrom (A). E0, V0, B0 and Bp are round values in the regime of
hafnia. The shape strain of 0.02 is only illustrative: a single monoclinic domain
of hafnia turning orthorhombic shears by about 0.16.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve, minimize_scalar

GPA = const.e / const.angstrom**3 / 1e9      # GPa per eV/A^3
KB = const.k / const.e                       # eV/K

# Each phase: (E0 in eV, V0 in A^3, B0 in eV/A^3, Bp)
MONO = (0.00, 34.5, 1.2, 4.0)     # monoclinic
ANTI = (0.04, 33.3, 1.4, 4.0)     # antipolar orthorhombic Pbca
POLAR = (0.08, 33.5, 1.4, 4.0)    # polar orthorhombic Pca2_1
P_MAX = 0.15                      # upper end of the studied pressures


def pressure(V, phase):
    _, V0, B0, Bp = phase
    return B0 / Bp * ((V0 / V)**Bp - 1)


def energy(V, phase):
    E0, V0, B0, Bp = phase
    return E0 + B0*V/Bp*((V0/V)**Bp/(Bp - 1) + 1) - B0*V0/(Bp - 1)


def volume(p, phase):
    _, V0, B0, Bp = phase
    return V0 * (1 + Bp*p/B0)**(-1/Bp)


def enthalpy(p, phase):
    E0, V0, B0, Bp = phase
    return E0 + B0*V0/(Bp - 1)*((1 + Bp*p/B0)**(1 - 1/Bp) - 1)


def enthalpy_gap(p, dense, roomy):
    return enthalpy(p, dense) - enthalpy(p, roomy)


def energy_gap(V, roomy, dense):
    return energy(V, roomy) - energy(V, dense)


# Closed forms against the definitions
for phase in (MONO, ANTI, POLAR):
    E0, V0, B0, Bp = phase
    for V in (31.0, 32.7, 34.0):
        work = quad(lambda v: -pressure(v, phase), V0, V)[0]
        assert abs(E0 + work - energy(V, phase)) < 1e-10
        h = 1e-3
        slope = (pressure(V + h, phase) - pressure(V - h, phase)) / (2*h)
        assert abs(-V*slope - (B0 + Bp*pressure(V, phase))) < 1e-6
        p = pressure(V, phase)
        assert abs(volume(p, phase) - V) < 1e-10
        assert abs(energy(V, phase) + p*V - enthalpy(p, phase)) < 1e-10

# Transition from equal enthalpies, and crossing of the energy curves
p_t = brentq(enthalpy_gap, 0, P_MAX, args=(ANTI, MONO), xtol=1e-14)
V_a, V_b = volume(p_t, MONO), volume(p_t, ANTI)
jump = V_a - V_b
V_x = brentq(energy_gap, V_b, V_a, args=(MONO, ANTI), xtol=1e-13)
E_x = energy(V_x, MONO)
p_a_x, p_b_x = pressure(V_x, MONO), pressure(V_x, ANTI)
tangent_x = energy(V_a, MONO) - p_t*(V_x - V_a)
depth = E_x - tangent_x
fraction = (V_a - V_x) / jump
p_grid = np.linspace(0, P_MAX, 3001)
assert np.all(volume(p_grid, ANTI) < volume(p_grid, MONO))
assert V_b < V_x < V_a and p_b_x < p_t < p_a_x
gap_low = enthalpy_gap(p_b_x, ANTI, MONO)
gap_high = enthalpy_gap(p_a_x, ANTI, MONO)
assert gap_low > 0 > gap_high


def lower_hull(x, y):
    """Indices of the lower convex hull of points sorted in x."""
    kept = []
    for i in range(len(x)):
        while len(kept) > 1:
            j, k = kept[-2], kept[-1]
            turn = (x[k]-x[j])*(y[i]-y[j]) - (y[k]-y[j])*(x[i]-x[j])
            if turn > 0:
                break
            kept.pop()
        kept.append(i)
    return np.array(kept)


# Independent road: the hull uses sampled energies only, no pressure or enthalpy
grid = np.linspace(30.0, 35.5, 11001)
lowest = np.minimum(energy(grid, MONO), energy(grid, ANTI))
hull = lower_hull(grid, lowest)
edge = np.argmax(np.diff(grid[hull]))
left, right = hull[edge], hull[edge + 1]
hull_p = -(lowest[right] - lowest[left]) / (grid[right] - grid[left])
hull_E_x = np.interp(V_x, grid[hull], lowest[hull])
step = grid[1] - grid[0]
assert abs(grid[left] - V_b) < 2*step and abs(grid[right] - V_a) < 2*step
assert abs(hull_p - p_t) < 1e-7 and abs(hull_E_x - tangent_x) < 1e-7

# Ordering and single crossing for random pairs of convex curves
rng = np.random.default_rng(7)
pairs = 0
for _ in range(400):
    roomy = (0.0, 34.5, rng.uniform(1.0, 1.6), rng.uniform(3, 5))
    dense = (rng.uniform(0.01, 0.1), rng.uniform(31.5, 33.9),
             rng.uniform(1.0, 1.6), rng.uniform(3, 5))
    trial_p = np.linspace(0, 0.3, 301)
    gaps = enthalpy_gap(trial_p, dense, roomy)
    below = np.flatnonzero(gaps < 0)
    if len(below) == 0:
        continue
    k = below[0]
    pt = brentq(enthalpy_gap, trial_p[k-1], trial_p[k],
                args=(dense, roomy), xtol=1e-14)
    va, vb = volume(pt, roomy), volume(pt, dense)
    if va - vb < 0.01:      # nearly no volume jump: rounding would decide
        continue
    inside = energy_gap(np.linspace(vb, va, 400), roomy, dense)
    assert inside[0] > 0 > inside[-1]
    assert np.count_nonzero(np.diff(np.sign(inside)) != 0) == 1
    vx = brentq(energy_gap, vb, va, args=(roomy, dense))
    assert pressure(vx, dense) < pt < pressure(vx, roomy)
    pairs += 1
assert pairs > 100


def parabola_estimate(Ka, Kb, Va, Vb):
    """Crossing volume and depth below it from curvatures and contacts."""
    ra, rb = np.sqrt(Ka), np.sqrt(Kb)
    return ((ra*Va + rb*Vb)/(ra + rb),
            Ka*Kb*(Va - Vb)**2/(2*(ra + rb)**2))


# Parabolas: tangent and crossing solved numerically, then compared
for Ka, Kb in ((0.035, 0.042), (0.03, 0.06), (0.04, 0.04)):
    def qa(v): return Ka/2*(v - 34.5)**2
    def qb(v): return 0.04 + Kb/2*(v - 33.3)**2

    def tangent_conditions(u):
        sa, sb = Ka*(u[0] - 34.5), Kb*(u[1] - 33.3)
        return [sa - sb, qa(u[0]) - qb(u[1]) - sa*(u[0] - u[1])]
    (va, vb), _, flag, _ = fsolve(tangent_conditions, [33.6, 32.5],
                                  full_output=True, xtol=1e-12)
    assert flag == 1 and va > vb
    vx = brentq(lambda v: qa(v) - qb(v), vb, va, xtol=1e-13)
    line = qa(va) + Ka*(va - 34.5)*(vx - va)
    est_v, est_d = parabola_estimate(Ka, Kb, va, vb)
    assert abs(est_v - vx) < 1e-7 and abs(est_d - (qa(vx) - line)) < 1e-8

K_a = (MONO[2] + MONO[3]*p_t) / V_a
K_b = (ANTI[2] + ANTI[3]*p_t) / V_b
V_x_est, depth_est = parabola_estimate(K_a, K_b, V_a, V_b)
assert abs(V_x_est - V_x) < 0.02 and abs(depth_est/depth - 1) < 0.05

# Third phase: a crossing that marks no equilibrium transition
V_x_polar = brentq(energy_gap, 28, 33.5, args=(MONO, POLAR))
p_polar = brentq(enthalpy_gap, 0, P_MAX, args=(POLAR, MONO))
anti_below = energy(V_x_polar, POLAR) - energy(V_x_polar, ANTI)
excess = enthalpy(p_grid, POLAR) - np.minimum(enthalpy(p_grid, MONO),
                                              enthalpy(p_grid, ANTI))
assert excess.min() > 0 and anti_below > 0 and p_polar > p_t
assert abs(p_grid[np.argmin(excess)] - p_t) < 2*(p_grid[1] - p_grid[0])
polarization, field = 50.0, 3.0              # uC/cm^2, MV/cm
field_energy = (polarization*1e-2 * field*1e8 * volume(p_t, POLAR)
                * const.angstrom**3 / const.e)

# Vibrations at 300 K: nine oscillators per formula unit
T, GRUN, MODES = 300.0, 1.5, 9
QUANTUM = {MONO: 0.045, ANTI: 0.046}         # eV at V0


def free_energy(V, phase):
    w = QUANTUM[phase] * (phase[1]/V)**GRUN
    return energy(V, phase) + MODES*(w/2 + KB*T*np.log(1-np.exp(-w/(KB*T))))


def free_pressure(V, phase):
    w = QUANTUM[phase] * (phase[1]/V)**GRUN
    return pressure(V, phase) + GRUN*MODES*w/V*(0.5 + 1/np.expm1(w/(KB*T)))


for phase in (MONO, ANTI):
    numeric = -(free_energy(33.001, phase) - free_energy(32.999, phase))/0.002
    assert abs(numeric - free_pressure(33.0, phase)) < 1e-7


def warm_conditions(u):
    pa, pb = free_pressure(u[0], MONO), free_pressure(u[1], ANTI)
    return [pa - pb, free_energy(u[0], MONO) - free_energy(u[1], ANTI)
            + pa*(u[0] - u[1])]


(V_a_T, V_b_T), _, flag, _ = fsolve(warm_conditions, [V_a + 0.3, V_b + 0.3],
                                    full_output=True, xtol=1e-12)
assert flag == 1 and V_a_T > V_b_T
p_T = free_pressure(V_a_T, MONO)
V_x_T = brentq(lambda v: free_energy(v, MONO) - free_energy(v, ANTI),
               V_b_T, V_a_T)
assert free_pressure(V_x_T, ANTI) < p_T < free_pressure(V_x_T, MONO)
v_test = np.linspace(V_b_T - 0.5, V_a_T + 0.5, 300)
for phase in (MONO, ANTI):                   # convexity of F at 300 K
    assert np.all(np.diff(free_pressure(v_test, phase)) < 0)

# Shift of the transition by an energy offset of the dense phase
offset = 0.01
shifted = (ANTI[0] + offset,) + ANTI[1:]
p_shift = brentq(enthalpy_gap, 0, P_MAX, args=(shifted, MONO)) - p_t
assert abs(p_shift / (offset/jump) - 1) < 0.05

# Interface energy difference in small grains and non-hydrostatic stress
surface_diff, diameter = 0.006, 100.0        # eV/A^2, A
grain_energy = 6*surface_diff/diameter * V_b
shear_stress, shape_strain = 0.006, 0.02     # eV/A^3, none
shear_energy = shear_stress*shape_strain*V_b

# Coherent layers, equal amounts, forced to match in the layer plane;
# the volume change is taken as an isotropic strain, a simplification for hafnia
poisson = 0.3
B_mean = (K_a*V_a + K_b*V_b)/2
lame = 3*B_mean*poisson/(1 + poisson)
shear = 3*B_mean*(1 - 2*poisson)/(2*(1 + poisson))
misfit = jump/(3*(V_a + V_b)/2)
biaxial = 3*B_mean*(1 - 2*poisson)/(1 - poisson)
e = 1.0                                      # linear elasticity: unit strain
relaxed = minimize_scalar(lambda z: lame/2*(2*e + z)**2
                          + shear*(2*e**2 + z**2)).fun
assert abs(relaxed/biaxial - 1) < 1e-8
coherency = biaxial*misfit**2/4*(V_a + V_b)/2


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


for name, ph in (("monoclinic", MONO), ("Pbca", ANTI), ("Pca2_1", POLAR)):
    print(f"{name}: E0 {ph[0]:.2f} eV, V0 {ph[1]:.1f} A^3, "
          f"B0 {ph[2]:.1f} eV/A^3, B' {ph[3]:.0f}")
show("1 eV/A^3", GPA, "GPa", 2)
show("top of studied pressure range", P_MAX, "eV/A^3", 2)
show("transition pressure p_t", p_t, "eV/A^3", 5)
show("p_t converted", p_t*GPA, "GPa", 2)
show("p_t from convex hull", hull_p, "eV/A^3", 5)
show("contact volume monoclinic V_a", V_a, "A^3")
show("contact volume Pbca V_b", V_b, "A^3")
show("volume jump", jump, "A^3")
show("crossing volume V_x", V_x, "A^3")
show("energy at crossing", E_x, "eV", 5)
show("monoclinic pressure at V_x", p_a_x, "eV/A^3", 5)
show("monoclinic pressure at V_x converted", p_a_x*GPA, "GPa", 2)
show("Pbca pressure at V_x", p_b_x, "eV/A^3", 5)
show("Pbca pressure at V_x converted", p_b_x*GPA, "GPa", 2)
show("H(Pbca)-H(mono) at the lower of these", gap_low, "eV", 5)
show("H(Pbca)-H(mono) at the higher of these", gap_high, "eV", 5)
show("Pbca fraction of mixture at V_x", fraction, "(no unit)")
show("mixture energy at V_x", tangent_x, "eV", 5)
show("depth D of mixture below crossing", depth, "eV", 5)
show("curvature K_a at contact", K_a, "eV/A^6", 5)
show("curvature K_b at contact", K_b, "eV/A^6", 5)
show("parabolic estimate of V_x", V_x_est, "A^3")
show("parabolic estimate of D", depth_est, "eV", 5)
print(f"random curve pairs tested: {pairs}")
show("monoclinic/polar crossing volume", V_x_polar, "A^3", 3)
show("Pbca below that crossing by", anti_below, "eV")
show("monoclinic/polar equal-enthalpy pressure", p_polar, "eV/A^3")
show("least polar enthalpy excess in range", excess.min(), "eV")
print(f"field case: {polarization:.0f} uC/cm^2, {field:.0f} MV/cm")
show("field energy of polar phase", field_energy, "eV")
print(f"vibrations: {T:.0f} K, {MODES} modes, quanta {QUANTUM[MONO]:.3f} "
      f"(mono) {QUANTUM[ANTI]:.3f} (Pbca) eV, Grueneisen {GRUN:.1f}")
show("p_t at 300 K", p_T, "eV/A^3", 5)
show("V_a at 300 K", V_a_T, "A^3")
show("V_b at 300 K", V_b_T, "A^3")
show("V_x at 300 K", V_x_T, "A^3")
show("energy offset tried", offset, "eV", 2)
show("p_t shift from offset", p_shift, "eV/A^3", 5)
show("offset / volume jump", offset/jump, "eV/A^3", 5)
print(f"grain: {diameter/10:.0f} nm, interface energy difference "
      f"{surface_diff:.3f} eV/A^2")
show("grain interface energy difference", grain_energy, "eV")
print(f"shear stress {shear_stress:.3f} eV/A^3, shape strain "
      f"{shape_strain:.2f}")
show("shear work", shear_energy, "eV")
show("Poisson ratio for layers", poisson, "(no unit)", 1)
show("mean bulk modulus at p_t", B_mean, "eV/A^3", 3)
show("linear misfit of layers", misfit, "(no unit)", 5)
show("coherency energy, equal amounts", coherency, "eV", 5)
print("OK")
```

Output:

```
monoclinic: E0 0.00 eV, V0 34.5 A^3, B0 1.2 eV/A^3, B' 4
Pbca: E0 0.04 eV, V0 33.3 A^3, B0 1.4 eV/A^3, B' 4
Pca2_1: E0 0.08 eV, V0 33.5 A^3, B0 1.4 eV/A^3, B' 4
1 eV/A^3: 160.22 GPa
top of studied pressure range: 0.15 eV/A^3
transition pressure p_t: 0.03578 eV/A^3
p_t converted: 5.73 GPa
p_t from convex hull: 0.03578 eV/A^3
contact volume monoclinic V_a: 33.5418 A^3
contact volume Pbca V_b: 32.4995 A^3
volume jump: 1.0423 A^3
crossing volume V_x: 33.0053 A^3
energy at crossing: 0.04185 eV
monoclinic pressure at V_x: 0.05815 eV/A^3
monoclinic pressure at V_x converted: 9.32 GPa
Pbca pressure at V_x: 0.01267 eV/A^3
Pbca pressure at V_x converted: 2.03 GPa
H(Pbca)-H(mono) at the lower of these: 0.02519 eV
H(Pbca)-H(mono) at the higher of these: -0.02238 eV
Pbca fraction of mixture at V_x: 0.5147 (no unit)
mixture energy at V_x: 0.03593 eV
depth D of mixture below crossing: 0.00592 eV
curvature K_a at contact: 0.04004 eV/A^6
curvature K_b at contact: 0.04748 eV/A^6
parabolic estimate of V_x: 32.9985 A^3
parabolic estimate of D: 0.00591 eV
random curve pairs tested: 394
monoclinic/polar crossing volume: 31.788 A^3
Pbca below that crossing by: 0.0549 eV
monoclinic/polar equal-enthalpy pressure: 0.0993 eV/A^3
least polar enthalpy excess in range: 0.0471 eV
field case: 50 uC/cm^2, 3 MV/cm
field energy of polar phase: 0.0306 eV
vibrations: 300 K, 9 modes, quanta 0.045 (mono) 0.046 (Pbca) eV, Grueneisen 1.5
p_t at 300 K: 0.04040 eV/A^3
V_a at 300 K: 33.7539 A^3
V_b at 300 K: 32.6891 A^3
V_x at 300 K: 33.2058 A^3
energy offset tried: 0.01 eV
p_t shift from offset: 0.00977 eV/A^3
offset / volume jump: 0.00959 eV/A^3
grain: 10 nm, interface energy difference 0.006 eV/A^2
grain interface energy difference: 0.0117 eV
shear stress 0.006 eV/A^3, shape strain 0.02
shear work: 0.0039 eV
Poisson ratio for layers: 0.3 (no unit)
mean bulk modulus at p_t: 1.443 eV/A^3
linear misfit of layers: 0.01052 (no unit)
coherency energy, equal amounts: 0.00226 eV
OK
```
